\section*{Off-Resonance Nutation of a Spin 1/2 and the Rabi Formula}

\section{Result and conventions}

A spin $1/2$ with gyromagnetic ratio $\gamma$ sits in the magnetic field
\begin{equation}
\mathbf B(t)=\bigl(2B_1\cos\omega t,\;0,\;B_0\bigr),\qquad B_0,B_1>0 ,
\label{eq:field}
\end{equation}
whose oscillating part is switched on at $t=0$. The spin starts in the state $|\alpha\rangle$, with magnetic quantum number $+1/2$. In the rotating-wave approximation, the probability of finding it in $|\beta\rangle$, with quantum number $-1/2$, at time $t$ is
\begin{equation}
\boxed{P(t)=\frac{\omega_1^2}{\Omega^2}\,\sin^2\frac{\Omega t}{2}},
\qquad \Omega=\sqrt{\Delta^2+\omega_1^2},
\label{eq:rabi}
\end{equation}
with the signed angular frequencies
\begin{equation}
\omega_0=-\gamma B_0,\qquad \omega_1=-\gamma B_1,\qquad \Delta=\omega_0-\omega .
\label{eq:defs}
\end{equation}
The drive frequency $\omega$ is given the sign of $\omega_0$. This is a free choice, because $\cos\omega t$ is even in $\omega$; the generator is set to $|\omega|$. For $\gamma>0$ both $\omega_0$ and $\omega$ are negative.

Two numerical factors matter in use. The peak amplitude of the linear field is $2B_1$, so $B_1$ is half of it. All symbols $\omega$, $\Delta$ and $\Omega$ are in rad/s; a frequency in hertz must be multiplied by $2\pi$.

The model has a constant drive amplitude, uniform fields and no relaxation. It therefore describes pulses short compared with the relaxation times. The size of the rotating-wave error is bounded in Section~\ref{sec:rwa}.

\section{The Hamiltonian in the laboratory frame}

Let $\mathbf I$ be the dimensionless spin operator, with $[I_x,I_y]=iI_z$ and cyclic permutations. The energy of the magnetic moment $\gamma\hbar\mathbf I$ in the field is $H=-\gamma\hbar\,\mathbf B\cdot\mathbf I$. Inserting \eqref{eq:field} and \eqref{eq:defs} gives
\begin{equation}
\frac{H}{\hbar}=\omega_0I_z+2\omega_1\cos(\omega t)\,I_x .
\label{eq:hlab}
\end{equation}
The linear field is the sum of two circular ones:
\begin{equation}
2\cos(\omega t)I_x=(I_x\cos\omega t+I_y\sin\omega t)+(I_x\cos\omega t-I_y\sin\omega t).
\label{eq:split}
\end{equation}
The first part turns about $z$ at the angular velocity $\omega$, the second at $-\omega$.

To see which part follows the spin, write any Hamiltonian of this kind as $H/\hbar=\mathbf w\cdot\mathbf I$. With $\epsilon_{jkl}$ the antisymmetric symbol and summation over repeated indices,
\begin{equation}
\frac{d\langle I_j\rangle}{dt}=i\,w_k\langle[I_k,I_j]\rangle
=i\,w_k\,i\epsilon_{kjl}\langle I_l\rangle
=\epsilon_{jkl}w_k\langle I_l\rangle
=(\mathbf w\times\langle\mathbf I\rangle)_j .
\label{eq:torque}
\end{equation}
The mean spin turns right-handedly about $\mathbf w$ at the rate $|\mathbf w|$. Without the drive, $\mathbf w=(0,0,\omega_0)$, so the spin precesses at $\omega_0$. Since $\omega$ has the same sign, the first part of \eqref{eq:split} turns with the spin and the second turns against it.

\section{Transformation to the rotating frame}

Define the rotating-frame state $\phi$ by
\begin{equation}
\psi(t)=U(t)\,\phi(t),\qquad U(t)=e^{-i\omega tI_z}.
\label{eq:frame}
\end{equation}
Since $i\dot U=\omega I_zU$, the Schr\"odinger equation $i\dot\psi=(H/\hbar)\psi$ becomes
\begin{equation}
\omega I_zU\phi+iU\dot\phi=\frac{H}{\hbar}U\phi .
\end{equation}
Multiply by $U^\dagger$, which commutes with $I_z$:
\begin{equation}
i\dot\phi=\frac{\tilde H}{\hbar}\phi,\qquad
\frac{\tilde H}{\hbar}=U^\dagger\frac{H}{\hbar}U-\omega I_z .
\label{eq:htilde}
\end{equation}

The transformed spin components are needed. With $\theta=\omega t$, set
\begin{equation}
A(\theta)=e^{i\theta I_z}I_xe^{-i\theta I_z},\qquad
C(\theta)=e^{i\theta I_z}I_ye^{-i\theta I_z}.
\end{equation}
Differentiation brings down commutators. From $i[I_z,I_x]=i(iI_y)=-I_y$ and $i[I_z,I_y]=i(-iI_x)=I_x$,
\begin{equation}
A'=-C,\qquad C'=A .
\end{equation}
Hence $A''=-A$, with $A(0)=I_x$ and $A'(0)=-I_y$. The solution, together with $C=-A'$, is
\begin{equation}
A=I_x\cos\theta-I_y\sin\theta,\qquad C=I_x\sin\theta+I_y\cos\theta .
\label{eq:ac}
\end{equation}
The term $\omega_0I_z$ is unchanged by $U$. The drive term becomes
\begin{align}
2\omega_1\cos(\omega t)\,A
&=2\omega_1\bigl(I_x\cos^2\omega t-I_y\sin\omega t\cos\omega t\bigr)\nonumber\\
&=\omega_1I_x+\omega_1\bigl(I_x\cos2\omega t-I_y\sin2\omega t\bigr),
\end{align}
where $2\cos^2x=1+\cos2x$ and $2\sin x\cos x=\sin2x$ were used. Therefore
\begin{align}
\frac{\tilde H}{\hbar}&=h_0+V(t),\qquad h_0=\Delta I_z+\omega_1I_x,\label{eq:exact}\\
V(t)&=\omega_1\bigl(I_x\cos2\omega t-I_y\sin2\omega t\bigr).\label{eq:v}
\end{align}
No approximation has been made so far. The static term $\omega_1I_x$ comes from the co-rotating part of \eqref{eq:split}, since
\begin{equation}
A\cos\omega t+C\sin\omega t=I_x(\cos^2\omega t+\sin^2\omega t)=I_x .
\label{eq:co}
\end{equation}
The remainder $V$ comes from the counter-rotating part.

\section{The rotating-wave approximation and its error}
\label{sec:rwa}

The approximation drops $V$. Its amplitude $|\omega_1|$ is as large as that of the term kept, so smallness of $V$ cannot be the reason. The reason is that $V$ oscillates at $2\omega$ and its time integral stays small:
\begin{equation}
K(t)=\int_0^tV(s)\,ds=\frac{\omega_1}{2\omega}
\bigl[I_x\sin2\omega t+I_y(\cos2\omega t-1)\bigr].
\end{equation}
For spin $1/2$, an operator $\mathbf a\cdot\mathbf I$ with real $\mathbf a$ has eigenvalues $\pm|\mathbf a|/2$, so its operator norm is $|\mathbf a|/2$. Here the bracket has squared length $\sin^22\omega t+(1-\cos2\omega t)^2=2-2\cos2\omega t=4\sin^2\omega t$, and thus
\begin{equation}
\|K(t)\|=\left|\frac{\omega_1}{2\omega}\sin\omega t\right|\le\left|\frac{\omega_1}{2\omega}\right| .
\end{equation}
In the same way, $\|V\|=|\omega_1|/2$ and $\|h_0\|=\Omega/2$.

Let $W$ be the propagator of $h_0+V$ and $R=e^{-ih_0t}$ that of $h_0$. Then
\begin{equation}
\frac{d}{dt}(R^\dagger W)=iR^\dagger h_0W-iR^\dagger(h_0+V)W=-iR^\dagger VW .
\end{equation}
Integrate from $0$ to $t$, write $V=\dot K$ and integrate by parts, with $K(0)=0$:
\begin{align}
R^\dagger W-1&=-iR^\dagger KW+i\int_0^t\bigl(\dot R^\dagger KW+R^\dagger K\dot W\bigr)ds\nonumber\\
&=-iR^\dagger KW-\int_0^tR^\dagger\bigl([h_0,K]-KV\bigr)W\,ds .
\end{align}
The second line uses $\dot R^\dagger=iR^\dagger h_0$ and $\dot W=-i(h_0+V)W$. Unitary factors do not change norms, and $\|[h_0,K]\|\le2\|h_0\|\|K\|=\Omega\|K\|$. Hence
\begin{equation}
\|W-R\|\le\varepsilon(t)=\left|\frac{\omega_1}{2\omega}\right|
\left[1+\left(\Omega+\frac{|\omega_1|}{2}\right)t\right].
\label{eq:bound}
\end{equation}

Let $\phi$ and $\phi'$ be the states obtained with $W$ and $R$. For an observable $O$ of norm 1,
\begin{equation}
\langle\phi|O|\phi\rangle-\langle\phi'|O|\phi'\rangle
=\langle\phi|O|\phi-\phi'\rangle+\langle\phi-\phi'|O|\phi'\rangle ,
\end{equation}
which is at most $2\varepsilon$ in magnitude. This applies to each component of $\mathbf m=2\langle\mathbf I\rangle$. Because $P=(1-m_z)/2$, the error of $P$ is at most $\varepsilon$.

The approximation is thus guaranteed to be accurate when $|\omega_1/\omega|\ll1$ and the pulse is short enough to keep $\varepsilon(t)\ll1$. These conditions are sufficient; the actual error may be much smaller than the bound. At $\Delta=0.7\,\omega_1$, over one nutation period, the largest error of $P$ found numerically is $0.070$ for $\omega/\omega_1=5$ and $0.0012$ for $\omega/\omega_1=320$. Between $\omega/\omega_1=80$ and $320$ it falls by a factor $3.98$, in line with the prefactor $1/\omega$ in \eqref{eq:bound}. At $\omega/\omega_1=5$ the bound is close to 1 at the end of the period and says almost nothing about $P$.

These are absolute errors. The relative error can be large wherever \eqref{eq:rabi} is close to zero: near the end of each nutation period, where the formula vanishes but the exact probability in general does not, and at very short times. For $|\omega|t\ll1$, $|\omega_0|t\ll1$ and $|\omega_1|t\ll1$, the laboratory Hamiltonian \eqref{eq:hlab} has the nearly constant matrix element $\langle\beta|H|\alpha\rangle/\hbar\approx\omega_1$, so $P\approx\omega_1^2t^2$. Formula \eqref{eq:rabi} gives $\omega_1^2t^2/4$ there. Within a small fraction of a carrier cycle the spin feels the full linear field $2B_1$.

If the applied field is the co-rotating circular field itself, \eqref{eq:co} shows that $V$ is absent. Formula \eqref{eq:rabi} is then exact within the model, at any drive strength.

\section{The tilted effective field}

The static Hamiltonian $h_0$ has the form of a spin in a constant field, $h_0=-\gamma\mathbf B_{\rm eff}\cdot\mathbf I$, with
\begin{equation}
\mathbf B_{\rm eff}=-\frac1\gamma(\omega_1,0,\Delta)
=\Bigl(B_1,\;0,\;B_0+\frac{\omega}{\gamma}\Bigr),\qquad
|\mathbf B_{\rm eff}|=\frac{\Omega}{|\gamma|}.
\label{eq:beff}
\end{equation}
Since $\omega/\gamma$ is negative, going to the rotating frame removes most of $B_0$ near resonance. The angle $\vartheta$ between $\mathbf B_{\rm eff}$ and $+z$ obeys
\begin{equation}
\sin\vartheta=\frac{|\omega_1|}{\Omega},\qquad
\cos\vartheta=\frac{B_0+\omega/\gamma}{|\mathbf B_{\rm eff}|},\qquad 0<\vartheta<\pi .
\end{equation}
In code, $\vartheta$ is the two-argument arctangent of the $x$ and $z$ components of $\mathbf B_{\rm eff}$.

By \eqref{eq:torque}, the rotation vector is $(\omega_1,0,\Delta)=-\gamma\mathbf B_{\rm eff}$. For $\gamma>0$ it points opposite to the effective field, and the nutation about $\mathbf B_{\rm eff}$ is left-handed.

\section{The flip probability}

Let $\mathbf n=(\omega_1,0,\Delta)/\Omega$ and $N=2\mathbf n\cdot\mathbf I$, so that $h_0=\Omega N/2$. For spin $1/2$, $I_x^2=I_z^2=1/4$ and $I_xI_z+I_zI_x=0$, which gives
\begin{equation}
N^2=4\bigl[n_x^2I_x^2+n_z^2I_z^2+n_xn_z(I_xI_z+I_zI_x)\bigr]=n_x^2+n_z^2=1 .
\end{equation}
In the exponential series the even powers of $N$ are therefore $1$ and the odd powers are $N$:
\begin{equation}
R(t)=e^{-i(\Omega t/2)N}=\cos\frac{\Omega t}{2}-iN\sin\frac{\Omega t}{2}.
\end{equation}
Since $\langle\beta|I_x|\alpha\rangle=1/2$ and $\langle\beta|I_z|\alpha\rangle=0$, the matrix element of $N$ is $\langle\beta|N|\alpha\rangle=n_x=\omega_1/\Omega$, and
\begin{equation}
\langle\beta|R(t)|\alpha\rangle=-i\,\frac{\omega_1}{\Omega}\sin\frac{\Omega t}{2}.
\end{equation}
Its squared modulus is \eqref{eq:rabi}. The result is also the laboratory probability: $U(0)=1$, so the initial state is the same in both frames, and $\langle\beta|U=e^{i\omega t/2}\langle\beta|$ adds a phase that drops out of the modulus.

The limits follow directly.
\begin{itemize}
\item The peak probability $\omega_1^2/(\Delta^2+\omega_1^2)$ equals 1 only for $\Delta=0$. Inversion is then first reached at $t=\pi/|\omega_1|$.
\item At $|\Delta|=|\omega_1|$ the peak probability is $1/2$. Larger offsets make the nutation faster and shallower.
\item For $|\Delta|\gg|\omega_1|$, $P\approx(\omega_1/\Delta)^2\sin^2(\Delta t/2)$ as long as the replacement of $\Omega$ by $|\Delta|$ changes the phase little, which requires $\omega_1^2t/(4|\Delta|)\ll1$.
\item For $\Omega t\ll1$, but after many carrier cycles, $P\approx\omega_1^2t^2/4$. The offset does not enter $P$ at this order.
\end{itemize}
When $\Omega$ may vanish in a program, the equivalent form $P=(\omega_1t/2)^2(\sin x/x)^2$ with $x=\Omega t/2$ avoids the division by $\Omega$, provided that $\sin x/x$ is set to 1 at $x=0$.

\section{The path of the magnetization}

In the rotating frame $\dot{\mathbf m}=\Omega\,\mathbf n\times\mathbf m$ with $\mathbf m(0)=\hat{\mathbf z}$. Split the initial vector into $n_z\mathbf n$, along the axis, and $\mathbf e=\hat{\mathbf z}-n_z\mathbf n$, perpendicular to it. The solution is
\begin{equation}
\mathbf m(t)=n_z\mathbf n+\mathbf e\cos\Omega t+(\mathbf n\times\hat{\mathbf z})\sin\Omega t .
\end{equation}
To verify it, note that $\mathbf n\times\mathbf e=\mathbf n\times\hat{\mathbf z}$ and $\mathbf n\times(\mathbf n\times\hat{\mathbf z})=n_z\mathbf n-\hat{\mathbf z}=-\mathbf e$. Both sides of the equation of motion then equal $\Omega[-\mathbf e\sin\Omega t+(\mathbf n\times\hat{\mathbf z})\cos\Omega t]$. With $\mathbf n\times\hat{\mathbf z}=(0,-n_x,0)$ the components are
\begin{align}
m_x&=\frac{\omega_1\Delta}{\Omega^2}(1-\cos\Omega t),\nonumber\\
m_y&=-\frac{\omega_1}{\Omega}\sin\Omega t,\label{eq:cone}\\
m_z&=\frac{\Delta^2+\omega_1^2\cos\Omega t}{\Omega^2}.\nonumber
\end{align}
Using $1-\cos\Omega t=2\sin^2(\Omega t/2)$ one finds $m_z=1-2P$, as it must be. The angle between $\mathbf m$ and $\mathbf B_{\rm eff}$ keeps its initial value $\vartheta$. The vector $\mathbf m$ therefore sweeps a cone about the line of $\mathbf B_{\rm eff}$, of half-angle $\vartheta$ for $\vartheta<\pi/2$ and $\pi-\vartheta$ for $\vartheta>\pi/2$ (a flat disc when $\Delta=0$).

Laboratory components follow from \eqref{eq:ac}, since $\langle\psi|I_x|\psi\rangle=\langle\phi|A|\phi\rangle$ and likewise for $I_y$ and $C$:
\begin{equation}
m_x^{\rm lab}=m_x\cos\omega t-m_y\sin\omega t,\qquad
m_y^{\rm lab}=m_x\sin\omega t+m_y\cos\omega t .
\end{equation}

\section{Worked example: a free proton}

Take $B_0=1$~T, $B_1=0.5$~mT (a linear amplitude of 1~mT) and an offset $\Delta/2\pi=-15$~kHz. Shielding by electrons is left out. With $\gamma=2.675222\times10^8$~rad\,s$^{-1}$\,T$^{-1}$,
\begin{equation}
\frac{\omega_0}{2\pi}=-42.577\ \mathrm{MHz},\quad
\frac{\omega}{2\pi}=-42.562\ \mathrm{MHz},\quad
\frac{\omega_1}{2\pi}=-21.289\ \mathrm{kHz}.
\end{equation}
The nutation frequency and the peak flip probability are
\begin{equation}
\frac{\Omega}{2\pi}=\sqrt{15^2+21.289^2}\ \mathrm{kHz}=26.04\ \mathrm{kHz},\qquad
\Bigl(\frac{21.289}{26.04}\Bigr)^2=0.668 .
\end{equation}
The effective field is $(0.500,0,0.352)$~mT, of magnitude $0.612$~mT, tilted by $\vartheta=54.8^\circ$ from $+z$. The first peak comes at $\pi/\Omega=1/(2\times26.04\ \mathrm{kHz})=19.2~\mu$s.

On resonance, inversion would take $\pi/|\omega_1|=23.5~\mu$s. The same pulse at the chosen offset gives $\Omega t/2=(\pi/2)(26.04/21.289)=1.92$~rad and $P=0.668\sin^2(1.92)=0.59$. It has already passed the peak and still leaves the inversion incomplete.

The table compares \eqref{eq:rabi} with a solution of the laboratory Schr\"odinger equation that keeps the counter-rotating field. The components of $\mathbf m$ are those of \eqref{eq:cone}.
\begin{center}
\begin{tabular}{rccrrr}
$t/\mu$s & $P$, Rabi & $P$, lab & $m_x$ & $m_y$ & $m_z$\\
9.60 & 0.3341 & 0.3343 & 0.471 & 0.817 & 0.332\\
19.20 & 0.6682 & 0.6682 & 0.942 & 0.000 & $-0.336$\\
23.49 & 0.5893 & 0.5892 & 0.831 & $-0.528$ & $-0.179$\\
28.80 & 0.3341 & 0.3340 & 0.471 & $-0.817$ & 0.332\\
38.40 & 0.0000 & 0.0000 & 0.000 & 0.000 & 1.000
\end{tabular}
\end{center}
The printed times are rounded: the third row is computed at $\pi/|\omega_1|$, the others at multiples of $\pi/(2\Omega)$. At these times the largest deviation of any component of $\mathbf m$ is $3.5\times10^{-4}$. The bound $2\varepsilon$ at the end of the nutation period is $4.9\times10^{-3}$.

The counter-rotating field acting alone is static in a frame turning at $-\omega$, where the offset is $\omega_0+\omega$. Formula \eqref{eq:rabi} then gives the peak probability
\begin{equation}
\frac{\omega_1^2}{(\omega_0+\omega)^2+\omega_1^2}=6.3\times10^{-8}.
\end{equation}
This number is not the error of the approximation. Because $\omega_0+\omega\approx2\omega$ and $|\omega_1|\ll|\omega|$, its square root, $2.5\times10^{-4}$, is nearly $|\omega_1/2\omega|$, the bound on $\|K\|$ and the prefactor of \eqref{eq:bound}. That bound limits the error of $P$ at first order in this ratio, not at second order, and the largest deviations of $P$ in the table are indeed of order $10^{-4}$. The numerical check covers the frame transformation, the error bound and the example.

\section*{Computed results}
\begin{verbatim}
RWA error over one nutation period, offset/w1 = 0.7 (dimensionless)
  w/w1   max |P_lab - P_Rabi|   bound 2*eps at end
      5   0.069511               1.97138
     20   0.018653               0.49284
     80   0.004759               0.12321
    320   0.001196               0.03080
error ratio from w/w1 = 80 to 320: 3.98
Peak flip probability at w/w1 = 320 (dimensionless)
  offset/w1   laboratory   w1^2/W^2
    0.0       1.0000       1.0000
    1.0       0.5011       0.5000
    3.0       0.1009       0.1000
Free proton
gamma = 2.675222e+08 rad/(s T)
B0 = 1.000 T, B1 = 0.500 mT
linear field amplitude 2*B1 = 1.000 mT
w0/2pi = -42.577478 MHz
w/2pi = -42.562478 MHz
offset D/2pi = -15.000 kHz
w1/2pi = -21.289 kHz
nutation frequency W/2pi = 26.042 kHz
effective field x = 0.5000 mT
effective field z = 0.3523 mT
effective field magnitude = 0.6116 mT
tilt of effective field from +z = 54.83 degrees
peak flip probability = 0.6682
time of first peak pi/W = 19.199 us
on-resonance inversion time pi/|w1| = 23.487 us
Last row: on-resonance inversion time, used off resonance
  t/us     P_Rabi   P_lab     mx       my       mz (rot. frame, RWA)
   0.000   0.00000  0.00000   0.0000   0.0000   1.0000
   9.600   0.33412  0.33429   0.4708   0.8175   0.3318
  19.199   0.66824  0.66822   0.9417   0.0000  -0.3365
  28.799   0.33412  0.33401   0.4708  -0.8175   0.3318
  38.399   0.00000  0.00000   0.0000   0.0000   1.0000
  23.487   0.58935  0.58924   0.8305  -0.5276  -0.1787
largest |m_lab - m_RWA| component = 3.52e-04
bound 2*eps at t = 2pi/W: 4.93e-03
peak flip probability, counter-rotating field = 6.252e-08
\end{verbatim}
